\section*{Zero-wavevector form factors, rigid bulk shifts and band alignment in superlattices}

\section*{What a bulk crystal can see}

\noindent\textbf{Q.} I have empirical pseudopotentials for two semiconductors. Each reproduces its own bulk bands, and I am told that the form factor at $q=0$ may be chosen freely. Why is it free?

\noindent\textbf{A.} Take the crystal potential as a sum of fixed, local atomic potentials $v_a(\mathbf r)$, each spherical and with a finite integral. I use atomic units in the algebra. Let $\Omega$ be the volume of the primitive cell and define
\begin{equation}
w_a(q)=\frac{1}{\Omega}\int v_a(\mathbf r)\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r .
\end{equation}
The Fourier component of the crystal potential is its integral against $e^{-i\mathbf G\cdot\mathbf r}$ over one cell, divided by $\Omega$. Moving the origin to each atom, at position $\boldsymbol\tau_a$, gives a phase:
\begin{equation}
V(\mathbf G)=\sum_a w_a(G)\,e^{-i\mathbf G\cdot\boldsymbol\tau_a}.
\end{equation}
In plane waves the Hamiltonian at wavevector $\mathbf k$ is
\begin{equation}
H_{\mathbf G\mathbf G'}=\tfrac12|\mathbf k+\mathbf G|^2\delta_{\mathbf G\mathbf G'}+V(\mathbf G-\mathbf G').
\end{equation}
The component $V(0)=\sum_a w_a(0)\equiv\bar V$ stands on the diagonal, with the same value for every $\mathbf G$ and every $\mathbf k$. It is $\bar V$ times the unit matrix. Changing it moves all levels equally and leaves eigenvectors, gaps and masses alone.

The other components need $w_a$ at the lengths of nonzero reciprocal vectors. In zincblende the shortest is $|\mathbf G_{111}|=\sqrt3$ in units of $2\pi/a$, with $a$ the lattice constant. A bulk fit at fixed volume therefore says nothing about $w_a(q)$ for $0<q<\sqrt3$, and the values $w_a(0)$ enter only through their sum, which sets the energy zero.

\medskip
\noindent\textbf{Q.} Why do you insist on fixed volume?

\noindent\textbf{A.} Because $w_a(0)=v_a(0)/\Omega$, where $v_a(0)$ is the integral of the atomic potential. If all lengths grow by a small fraction $\epsilon$, $\Omega$ grows by $3\epsilon$ and $\bar V$ changes by $-3\epsilon\bar V$. The shift is still rigid at each volume, but it depends on strain, so $v_a(0)$ affects how the band edges move under strain on an absolute scale.

\section*{What a superlattice can see}

\noindent\textbf{Q.} Then the value at $q=0$ must decide the alignment when I join the two materials.

\noindent\textbf{A.} Not that single component. The superlattice is itself a periodic crystal, and its own $\mathbf G=0$ term is again a multiple of the unit matrix. It moves both layers together. The alignment comes from the small nonzero wavevectors, and $w_a(0)$ matters as the limit they approach.

Consider a (001) superlattice with $n$ cation planes of material A, then $n$ of material B, a common anion and a common lattice constant. The plane spacing is $d=a/2$ and the period contains $N=2n$ cation planes, hence $N$ primitive cells. Along the growth axis the reciprocal vectors are
\begin{equation}
q_m=\frac{2\pi m}{Nd},\qquad\text{or}\quad q_m=\frac{2m}{N}=\frac mn\ \text{ in units of } \frac{2\pi}{a}.
\end{equation}
Cation plane $j$ lies at height $jd$, and its anion plane at $(j+\frac12)d$. The Fourier component is the sum over planes divided by $N$:
\begin{equation}
V_m=\frac1N\sum_{j=0}^{N-1}e^{-2\pi i mj/N}\left[w_{c(j)}(q_m)+w_{\rm an}(q_m)e^{-i\pi m/N}\right],
\end{equation}
where $c(j)$ names the cation. The sum of $e^{-2\pi imj/N}$ over a full period vanishes unless $m$ is a multiple of $N$. For all other $m$ the anions drop out. In a pure crystal the cations drop out too, which is why the bulk is blind to these wavevectors.

In the mixed crystal write $w_B=w_A+\Delta w$. The $w_A$ part cancels, and the $n$ planes of B leave a geometric sum:
\begin{align}
V_m&=\frac{\Delta w(q_m)}{N}\sum_{j=n}^{2n-1}e^{-2\pi imj/N}\nonumber\\
&=\frac{\Delta w(q_m)}{N}\,e^{-2\pi imu_B/N}\,\frac{\sin(\pi m/2)}{\sin(\pi m/N)},
\end{align}
with $u_B=n+\frac{n-1}{2}$ the centre of layer B in plane spacings. The sines follow from taking the mean phase out of the sum and using $n/N=\frac12$. Even $m$ vanish because the layers are equally thick.

\medskip
\noindent\textbf{Q.} How do these components become a potential step?

\noindent\textbf{A.} Smooth away the atomic ripple by averaging over one plane spacing $d$. This multiplies the component $m$ by
\begin{equation}
\frac1d\int_{-d/2}^{d/2}e^{iq_mz}dz=\frac{\sin(\pi m/N)}{\pi m/N}.
\end{equation}
The factor is zero at nonzero multiples of $N$, so the bulk ripple disappears. At the centre of B the phase $e^{2\pi imu_B/N}$ cancels the phase in $V_m$. The centre of A is $n$ planes away, which gives an extra factor $e^{-i\pi m}=-1$ for odd $m$. The difference B minus A is thus twice the value at B, and $\pm m$ contribute equally, giving a factor 4:
\begin{align}
\Delta\bar V_n&=\sum_{m=1,3,\dots}4\,\frac{\Delta w(q_m)}{N}\frac{\sin(\pi m/2)}{\sin(\pi m/N)}\frac{\sin(\pi m/N)}{\pi m/N}\nonumber\\
&=\frac4\pi\sum_{m=1,3,\dots}\frac{(-1)^{(m-1)/2}}{m}\,\Delta w\!\left(\frac mn\right).\label{eq:step}
\end{align}
The component $m=0$ has cancelled from the difference.

If $\Delta w$ were constant, $1-\frac13+\frac15-\dots=\frac\pi4$ would give $\Delta\bar V_n=\Delta w$. For a function that varies, let $a_m$ be the coefficients of $\Delta w$ in (\ref{eq:step}) and $S_m=a_1+a_3+\dots+a_m$. Inserting $a_m=S_m-S_{m-2}$, with $S_{-1}=0$, and regrouping gives
\begin{align}
\Delta\bar V_n&=\sum_{m\ \rm odd}S_m\left[\Delta w(q_m)-\Delta w(q_{m+2})\right]\nonumber\\
&=\Delta w(q_1)+\sum_{m\ \rm odd}(S_m-1)\left[\Delta w(q_m)-\Delta w(q_{m+2})\right].
\end{align}
The series alternates, so $|S_m-1|\le 4/[\pi(m+2)]$. If $\Delta w$ has a bounded slope and vanishes beyond some $q$, each bracket is at most of order $1/n$ and the number of terms is of order $n$. The last sum is then at most of order $(\ln n)/n$. Since $q_1=1/n\to0$,
\begin{equation}
\Delta\bar V_n\longrightarrow\lim_{q\to0}\Delta w(q)\qquad(n\to\infty).
\end{equation}

\medskip
\noindent\textbf{Q.} Is there a picture of this in real space?

\noindent\textbf{A.} Each plane has one cation per area $\Omega/d$. Its potential, averaged over the plane and integrated over height, is $v(0)d/\Omega$. Deep inside a thick layer, neighbouring planes repeat every $d$, so the mean potential due to the cations is this integral divided by $d$, which is $v(0)/\Omega=w(0)$. Only planes within the range of $v$ contribute, so the far interface does not matter.

The argument needs a finite integral, which a charged ion does not have: its $v(q)$ diverges as $1/q^2$. If the anion is common and the cations of A and B carry equal charges, the divergence cancels in $\Delta w$, and the step (\ref{eq:step}) still has a finite limit. If the divergence does not cancel, the limit used here does not exist, and the arrangement of charge at the interface can matter.

\medskip
\noindent\textbf{Q.} What does $v(0)$ say about the atom itself?

\noindent\textbf{A.} Consider the electrostatic potential energy of an electron near a neutral atom, with a point charge $Z$ and a spherical electron density $n(r)$. Poisson's equation is $\nabla^2v=4\pi[Z\delta(\mathbf r)-n]$, so
\begin{equation}
v(q)=-\frac{4\pi[Z-n(q)]}{q^2},\qquad n(q)=Z-\frac{q^2}{6}\int n\,r^2d^3r+\dots
\end{equation}
The $\frac16$ is the $\frac12$ of the exponential series times the angular average $\frac13$. Hence
\begin{equation}
v(0)=-\frac{2\pi}{3}\int n(r)\,r^2\,d^3r .
\end{equation}
A more extended cloud has a deeper $v(0)$. For a Gaussian cloud with $Z=3$ and width 1.2 bohr, direct integration of the potential and the second moment both give $-27.14$ hartree\,bohr$^3$. A pseudopotential also contains core repulsion and exchange--correlation, which add their own integrals. The value belongs to the chosen atom and its screening, and gaps do not reveal it.

\section*{Setting the alignment}

\noindent\textbf{Q.} How do I combine the step with my two bulk calculations?

\noindent\textbf{A.} Measure each valence edge from the mean potential of its own crystal, then add the difference of the means:
\begin{equation}
\Delta E_v=E_v^A-E_v^B=(E_v^A-\bar V_A)-(E_v^B-\bar V_B)+(\bar V_A-\bar V_B).\label{eq:align}
\end{equation}
The first two brackets depend on the form factors at nonzero bulk reciprocal vectors. The last is $-\Delta w(q\to0)$ for a common anion. If your table has a special entry at $q=0$ that does not join the curve, take the limit of the curve in the last bracket of (\ref{eq:align}) only. In the first two, subtract the mean potential that was actually used to compute each bulk edge.

For an example I take a local model, without spin--orbit coupling, in the regime of GaAs (A) and AlAs (B), with $a=5.65$ \AA. The rounded values of $w$ in eV are:

\begin{center}
\begin{tabular}{lrrrrrrr}
$q^2$ & 0 & 3 & 4 & 8 & 11 & 12 & 16\\
\hline
Ga & $-3.00$ & $-1.09$ & $-0.75$ & 0.20 & 0.48 & 0.27 & 0\\
Al & $-3.00$ & $-0.95$ & $-0.61$ & 0.41 & 0.61 & 0.27 & 0\\
As & $-4.00$ & $-2.04$ & $-1.43$ & $-0.07$ & 0.34 & 0.27 & 0
\end{tabular}
\end{center}

Here $q$ is in units of $2\pi/a$. A shape-preserving piecewise-cubic interpolation (PCHIP) in $q^2$ joins the points, and $w=0$ beyond the last. To Al I add
\begin{equation}
t\left(1-\frac{q^2}{1.4^2}\right)^3\quad(q<1.4),\qquad 0\quad(q\ge1.4).
\end{equation}
This tail ends before the first bulk vector. Superlattice vectors with an in-plane part have length at least $\sqrt2$, so it acts only on those along the growth axis. In bulk AlAs, a tail of $t=0.7$ eV shifted the levels at four $\mathbf k$ points by that amount, to within $10^{-12}$ eV.

With $t=0$ the valence edges are 1.847 eV for GaAs and 1.580 eV for AlAs, an offset of 0.266 eV before rounding. This number has no physical standing, because it rests on the arbitrary choice of equal $w(0)$ for Ga and Al. To place the AlAs edge 0.5 eV below that of GaAs, which is a rough typical value, I need
\begin{equation}
t=0.266-0.500=-0.234\ \text{eV}.
\end{equation}
As a counterfactual, $t=0.266+0.500=+0.766$ eV places it 0.5 eV above.

\medskip
\noindent\textbf{Q.} Do the nonzero components really produce these steps?

\noindent\textbf{A.} With $n=10$ each layer is 2.825 nm thick. The smallest wavevector is 0.111 \AA$^{-1}$, against 1.926 \AA$^{-1}$ for the first bulk vector. In the first case $|V_1|=0.0733$ eV, and the pair $m=\pm1$ contributes $-0.292$ eV to the step. That is too much, as the leading factor $4/\pi=1.27$ in (\ref{eq:step}) implies, and the higher terms take the excess back. The sums are
\begin{align}
t=-0.234\ \text{eV}:&\quad -0.2284-0.0031=-0.2315\ \text{eV},\\
t=+0.766\ \text{eV}:&\quad +0.7716-0.0031=+0.7685\ \text{eV}.
\end{align}
In each line the first number comes from $0<q<1.4$ and the second from larger $q$. The limits $\Delta w(0)$ are $-0.2338$ and $+0.7662$ eV. Both sums lie 0.0023 eV above their limit. Equation (\ref{eq:step}) is linear in $\Delta w$, and the two sums differ by 1.0000 eV, just as the two tails do. The common remainder thus belongs to the interpolated Ga--Al difference that both cases share.

\medskip
\noindent\textbf{Q.} And if my layers are only one or two planes thick?

\noindent\textbf{A.} Then $q_1=1/n$ is not small, and the shape of the curve matters. For the tail alone, (\ref{eq:step}) has a single term when $n=1$, because $q_3=3$ lies beyond the tail:
\begin{equation}
\frac{4}{\pi}\left(1-\frac{1}{1.96}\right)^3t=0.15\,t .
\end{equation}
For $n=2$ the term at $q_1=0.5$ gives $\frac4\pi(1-0.25/1.96)^3t=0.85\,t$, and $q_3=1.5$ is again outside. An offset fitted for thick layers therefore does not fix the potential of a monolayer superlattice. Two curves with the same limit can differ there.

\section*{What the electrons do}

\noindent\textbf{Q.} A potential average is not a band edge. Do the states follow it?

\noindent\textbf{A.} I diagonalized the full superlattice at its zone centre, $\mathbf k=0$, with 1127 plane waves, keeping everything fixed except $t$. The superlattice gap below is the gap at that wavevector; I did not search the rest of the zone.

\begin{center}
\begin{tabular}{lrr}
Imposed offset (eV) & $+0.5$ & $-0.5$\\
\hline
GaAs valence edge (eV) & 1.847 & 1.847\\
AlAs valence edge (eV) & 1.347 & 2.347\\
Top valence level (eV) & 1.773 & 2.295\\
Its weight in GaAs & 0.965 & 0.032\\
Superlattice gap (eV) & 1.443 & 1.267
\end{tabular}
\end{center}

The hole moves from GaAs to AlAs, although neither bulk band structure has changed apart from a shift. The top level lies below the higher edge by 0.074 eV in the first case and 0.051 eV in the second, which should be confinement.

An independent estimate uses only the aligned edges and the bulk heavy-hole masses along [001], 0.462 (GaAs) and 0.481 (AlAs) electron masses. These are taken from the energy at $k=0.05$ in units of $2\pi/a$; a step of 0.01 gives 0.457 and 0.476, and raising the plane-wave cutoff from 66 to 198 eV lowers each mass by about 0.003. Let $\varepsilon$ be the hole energy measured downward from the well edge, $D$ the edge difference and $L$ the thickness of each layer. The lowest envelope is $\cos kz$ in the well and $\cosh\kappa(z-L)$ in the barrier, whose centre is at $z=L$. Continuity of the envelope and of its slope divided by the mass at $z=L/2$ gives
\begin{equation}
\frac{k}{m_w}\tan\frac{kL}{2}=\frac{\kappa}{m_b}\tanh\frac{\kappa L}{2},
\end{equation}
with $k=\sqrt{2m_w\varepsilon}$ and $\kappa=\sqrt{2m_b(D-\varepsilon)}$. The solutions are 0.060 eV in both cases. They miss the full results by 0.014 and 0.008 eV, with opposite signs. The full results depend on the form-factor curve between the tabulated points, which the bulk bands do not fix: a cubic spline through the same points, with the same $t$, gives depths of 0.064 and 0.061 eV, closer to the estimate. Sharp interfaces and constant masses are further approximations. The misses are small beside the 1 eV by which the alignment was moved.

\medskip
\noindent\textbf{Q.} The alignment moved by 1 eV, yet the gap changed by less than 0.2 eV. Why?

\noindent\textbf{A.} The lowest conduction edge changes as well. The GaAs gap at $\Gamma$ is 1.406 eV, so that edge is at $1.847+1.406=3.253$ eV in both cases. The AlAs gap from $\Gamma$ to $X$ is 1.829 eV. With offset $+0.5$ eV its $X$ edge is at $1.347+1.829=3.176$ eV, below the GaAs edge. With offset $-0.5$ eV it rises to 4.176 eV. The separations between the lowest of these conduction edges and the highest valence edge are
\begin{equation}
3.176-1.847=1.329\ \text{eV},\qquad 3.253-2.347=0.906\ \text{eV}.
\end{equation}
The superlattice gaps exceed them by 0.114 and 0.361 eV. Of this, the hole accounts for 0.074 and 0.051 eV, and the electron for the rest. In the first case the electron level, $1.773+1.443=3.216$ eV, is below the GaAs $\Gamma$ edge. This suggests an $X$-like state in AlAs, but I did not compute its character.

\medskip
\noindent\textbf{Q.} How far are these numbers converged?

\noindent\textbf{A.} For offset $+0.5$ eV, the top level lies 0.193, 0.142 and 0.074 eV below the GaAs edge for $n=4$, 6 and 10. It approaches the edge, but an offset read directly from the level of a thin superlattice would include this confinement.

Raising the plane-wave cutoff from 66 to 104 eV changes the $n=4$ depth by 0.007 eV. With $t$ held fixed, the bulk offset goes from 0.500 to 0.522 eV, and to 0.527 eV at 198 eV. The fitted $t$ thus belongs to its cutoff, and should be refitted if the cutoff is changed.

The second and third decimals of the edges, gaps and depths are likewise specific to this model and its numerical settings, and the weights should be read only as showing which layer holds the hole. From 66 to 198 eV the bulk valence edges fall by 0.05 eV (GaAs) and 0.08 eV (AlAs), and the bulk gaps quoted here rise by up to 0.03 eV. With $t$ refitted at 104 eV, the two $n=10$ superlattice gaps rise by 0.010 and 0.002 eV. Replacing the interpolation by a cubic spline lowers them by 0.01 to 0.02 eV, depending on the case and on the end condition of the spline.

\section*{Using it for a real structure}

\noindent\textbf{Q.} Could I design a GaAs/AlAs device with this model?

\noindent\textbf{A.} Its valence offset is set to a typical value, so it is an input. The GaAs gap is close to the real one, but the AlAs gaps are not: 2.36 eV at $\Gamma$ and 1.83 eV to $X$, against roughly 3 and 2.2 eV. With the latter value, the AlAs $X$ edge would be about 1.7 eV above the GaAs valence edge, and so above the GaAs $\Gamma$ edge. The order of the aligned bulk conduction edges would be reversed. In layers as thin as the 2.8 nm used above, confinement raises the light $\Gamma$ electron by some tenths of an eV (0.31 eV in the second case), so the $X$ level can still be the lower one there. The GaAs heavy-hole mass is also larger than the real value of roughly 0.35. The conduction side needs better bulk form factors before any design use. For the valence side, spin--orbit coupling raises each edge by a third of its splitting. With rough splittings of 0.34 and 0.28 eV the offset grows by $0.06/3=0.02$ eV. With the values of $w(0)$ chosen here, a lattice mismatch of roughly 0.14\,\% raises the mean potential of free AlAs by 0.03 eV. This figure depends on the arbitrary entry for As, which the offset does not fix, so it is only an illustration; other strain shifts are not included. The model also assumes that atoms keep their potentials at the interface, and the step is sensitive to this. Moving 0.01 electron per interface cell by 1.41 \AA\ changes the step by 0.16 eV before screening. At 300 K the thermal energy is 0.026 eV, small beside the 0.5 eV barrier, and the hole amplitude decays in AlAs over 0.4 nm in the envelope estimate and about 0.5 nm in the full calculation, much less than the layer thickness.

\medskip
\noindent\textbf{Q.} Can the fit absorb that interface dipole?

\noindent\textbf{A.} It can absorb one value, since $t$ is chosen to give the total offset. It cannot make the offset depend on growth direction or termination: for thick layers the superposed step is fixed by the integrals $v_a(0)$ and the cell volume. If the real offset varies with the interface, you need a self-consistent calculation or atomic potentials that depend on their neighbours.

For several materials with a common anion and equal volumes, each offset fixes one difference of cation limits. Adding the same constant to all of them changes nothing but the energy zero. These differences must come from other data, such as measured or computed offsets, because bulk gaps and masses at fixed volume do not contain them.

\section*{Computed results}
\begin{verbatim}
lattice constant: 5.65 angstrom
model values at q^2 = [0, 3, 4, 8, 11, 12, 16] (2pi/a)^2
  w of Ga: [-3.0, -1.09, -0.75, 0.2, 0.48, 0.27, 0.0] eV
  w of Al: [-3.0, -0.95, -0.61, 0.41, 0.61, 0.27, 0.0] eV
  w of As: [-4.0, -2.04, -1.43, -0.07, 0.34, 0.27, 0.0] eV
GaAs: valence edge 1.847 eV, gap at Gamma 1.406 eV, Gamma-X gap 1.740 eV
GaAs heavy-hole mass along [001]: 0.462 m0
AlAs: valence edge 1.580 eV, gap at Gamma 2.359 eV, Gamma-X gap 1.829 eV
AlAs heavy-hole mass along [001]: 0.481 m0
offset with tail = 0: 0.266 eV
bulk AlAs, tail 0.7 eV: largest departure from rigid shift 1.2e-13 eV
pure GaAs supercell minus primitive cell, valence edge: 2.2e-14 eV
planes per layer: 10, layer thickness: 2.825 nm
smallest nonzero q: 0.1112 1/angstrom, first bulk vector: 1.9262 1/angstrom
largest small-q component in pure GaAs: 3.4e-15 eV
wanted offset +0.5 eV: tail -0.2338 eV, w_Al(0) -3.2338 eV
  first component |V_1|: 0.0733 eV, its part of the step: -0.2921 eV
  step AlAs-GaAs from 0<q<1.4: -0.2284 eV, from q>=1.4: -0.0031 eV
  step from limit w(q->0): -0.2338 eV
wanted offset -0.5 eV: tail +0.7662 eV, w_Al(0) -2.2338 eV
  first component |V_1|: 0.2414 eV, its part of the step: +0.9618 eV
  step AlAs-GaAs from 0<q<1.4: +0.7716 eV, from q>=1.4: -0.0031 eV
  step from limit w(q->0): +0.7662 eV
offset +0.5 eV: edges GaAs 1.847, AlAs 1.347 eV
  top valence level 1.773 eV, weight in GaAs 0.965
  depth below upper edge: supercell 0.0741 eV, envelope 0.0604 eV
  superlattice gap: 1.443 eV
offset -0.5 eV: edges GaAs 1.847, AlAs 2.347 eV
  top valence level 2.295 eV, weight in GaAs 0.032
  depth below upper edge: supercell 0.0513 eV, envelope 0.0595 eV
  superlattice gap: 1.267 eV
plane waves in superlattice: 1127
depth below GaAs edge for n = 4, 6, 10: 0.1925, 0.1416, 0.0741 eV
cutoffs: 66.0 and 103.7 eV; shift of n = 4 depth: +0.0068 eV
bulk offset at 66.0, 103.7, 197.9 eV cutoff: 0.5000, 0.5216, 0.5273 eV
neutral atom Z = 3, width 1.2 bohr: v(0) -27.1434, from second moment -27.1434 hartree bohr^3
spin-orbit splittings (rough) 0.34, 0.28 eV: offset change 0.020 eV
lattice mismatch (rough) 0.14 %: mean potential change, free AlAs +0.030 eV
0.01 electron per interface cell moved 1.41 angstrom, unscreened: 0.160 eV
thermal energy at 300 K: 0.0259 eV
hole amplitude decay length in AlAs: 0.425 nm
\end{verbatim}
